**Four electrons in two overlapping orbitals**

Two orbitals with levels e_a and e_b, coupling V and overlap s form a bonding and an antibonding level. Filling both changes the sum of orbital energies by ΔE₄ = −4sβ/(1 − s²), where β = V − s(e_a + e_b)/2, so the change is repulsive when sβ < 0. The program asserts the level formula, the bounds on the levels, the energy and the sign rule against numerical diagonalisation of 2000 random cases. It also asserts the weak-coupling shifts, the populations, the independence of the energy zero and the result for a filled chain of d orbitals. For one pair of hydrogen-like p and d orbitals, numerical integration at 4, 5 and 6 bohr gives β opposite in sign to s and a repulsion that falls from each separation to the next. At shorter distances β and s can have the same sign, and the change is then attractive. In the worked example four electrons give +0.42 eV and two give −0.47 eV. Adding an empty metal s level with an assumed coupling of −3 eV brings the four-electron value to −0.12 eV. This depends strongly on the coupling: with −2 eV the value would be +0.36 eV. In this model the two-orbital repulsion alone therefore does not fix the sign of the energy change.

## Numerical verification

```python
"""
Result under test: two orbitals a (oxygen p) and b (metal d), with levels
e_a, e_b, coupling V and overlap s, both resulting levels doubly filled.
The change of the sum of orbital energies is
    dE4 = -4 s beta / (1 - s^2),   beta = V - s (e_a + e_b) / 2,
which is repulsive exactly when s * beta < 0.
Energies are in eV, except in the hydrogen-like p-d check (hartree, bohr).
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const


def matrices(e_a, e_b, V, s):
    return np.array([[e_a, V], [V, e_b]]), np.array([[1.0, s], [s, 1.0]])


def levels(e_a, e_b, V, s):
    """Levels by numerical generalised diagonalisation."""
    return eigh(*matrices(e_a, e_b, V, s), eigvals_only=True)


def four_electron_numeric(e_a, e_b, V, s):
    return 2 * levels(e_a, e_b, V, s).sum() - 2 * (e_a + e_b)


def closed_levels(e_a, e_b, V, s):
    """Levels from the derived closed formula."""
    mean, half_gap = (e_a + e_b) / 2, (e_b - e_a) / 2
    beta = V - mean * s
    root = np.sqrt(beta**2 + (1 - s**2) * half_gap**2)
    return mean + (-beta * s + np.array([-root, root])) / (1 - s**2)


def four_electron_formula(e_a, e_b, V, s):
    beta = V - s * (e_a + e_b) / 2
    return -4 * s * beta / (1 - s**2)


# Random cases: roots, bounds, energy and sign rule
rng = np.random.default_rng(7)
n_random = 2000
for _ in range(n_random):
    ea, eb = rng.uniform(-15, -5, 2)
    v, ov = rng.uniform(-3, 3), rng.uniform(-0.5, 0.5)
    numeric = levels(ea, eb, v, ov)
    assert np.allclose(numeric, closed_levels(ea, eb, v, ov), atol=1e-10)
    assert numeric[0] <= min(ea, eb) + 1e-10
    assert numeric[1] >= max(ea, eb) - 1e-10
    change = four_electron_numeric(ea, eb, v, ov)
    assert abs(change - four_electron_formula(ea, eb, v, ov)) < 1e-10
    s_beta = ov * (v - ov * (ea + eb) / 2)
    if abs(s_beta) > 1e-8:
        assert (change > 0) == (s_beta < 0)

# Worked example: round model parameters
e_a, e_b, V, s = -11.0, -8.0, -2.0, 0.1
fermi, temperature = -4.5, 700.0
beta = V - s * (e_a + e_b) / 2
E_low, E_up = levels(e_a, e_b, V, s)
down, up = e_a - E_low, E_up - e_b
dE2, dE3, dE4 = [-2 * down + n * up for n in (0, 1, 2)]
n_cross = 2 * down / up
assert abs(dE4 - four_electron_formula(e_a, e_b, V, s)) < 1e-10
assert dE2 < 0 < dE4 and up > down

# Zero overlap, weak hopping of the same sign, and another energy zero
dE_no_overlap = four_electron_numeric(e_a, e_b, V, 0.0)
assert abs(dE_no_overlap) < 1e-10
V_weak = -0.5
beta_weak = V_weak - s * (e_a + e_b) / 2
dE_weak = four_electron_numeric(e_a, e_b, V_weak, s)
assert dE_weak < 0
shift = 10.0
dE_shifted = four_electron_numeric(e_a + shift, e_b + shift, V + shift * s, s)
assert abs(dE_shifted - dE4) < 1e-10

# The level splitting drops out at fixed mean level
dE_wide = four_electron_numeric(e_a - 2, e_b + 2, V, s)
assert abs(dE_wide - dE4) < 1e-10

# Weak-coupling shifts of the two levels
gap = e_b - e_a
down_weak = (V - e_a * s)**2 / gap
up_weak = (V - e_b * s)**2 / gap
scale = 0.01
small = levels(e_a, e_b, scale * V, scale * s)
assert abs((e_a - small[0]) / (scale**2 * down_weak) - 1) < 1e-3
assert abs((small[1] - e_b) / (scale**2 * up_weak) - 1) < 1e-3

# Populations from the eigenvectors
H, S = matrices(e_a, e_b, V, s)
_, vectors = eigh(H, S)
density = 2 * vectors @ vectors.T
gross = np.diag(density @ S)
overlap_population = 2 * density[0, 1] * s
assert np.allclose(gross, 2.0, atol=1e-10)
assert abs(overlap_population + 4 * s**2 / (1 - s**2)) < 1e-10

# Filled d band: a chain of d orbitals, oxygen touching the first one
n_d, d_hop = 8, 0.5
H_band = np.diag([e_a] + [e_b] * n_d)
for i in range(1, n_d):
    H_band[i, i + 1] = H_band[i + 1, i] = -d_hop
H_band[0, 1] = H_band[1, 0] = V
S_band = np.eye(n_d + 1)
S_band[0, 1] = S_band[1, 0] = s
band = eigh(H_band, S_band, eigvals_only=True)
dE_band = 2 * band.sum() - 2 * np.trace(H_band)
assert abs(dE_band - dE4) < 1e-9
assert band[-1] < fermi


# Sign of beta for hydrogen-like 2p-sigma and 3d-sigma orbitals,
# each an eigenfunction of its own Coulomb well (spheroidal quadrature)
def p_d_pair(R, k_p, k_d):
    x, w = np.polynomial.legendre.leggauss(80)
    xi = (1 + 20 * (x + 1) / (k_p * R))[:, None]
    w_xi = (20 * w / (k_p * R))[:, None]
    eta, w_eta = x[None, :], w[None, :]
    volume = 2 * np.pi * (R / 2)**3 * (xi**2 - eta**2) * w_xi * w_eta
    r_p, r_d = R * (xi + eta) / 2, R * (xi - eta) / 2
    z_p, z_d = R * (1 + xi * eta) / 2, R * (1 - xi * eta) / 2
    p = z_p * np.exp(-k_p * r_p)
    d = (3 * z_d**2 - r_d**2) / 2 * np.exp(-k_d * r_d)
    norm_p = np.sum(volume * p * p)
    exact_norm = 4 * np.pi / 3 * 24 / (2 * k_p)**5
    assert abs(norm_p / exact_norm - 1) < 1e-9
    p = p / np.sqrt(norm_p)
    d = d / np.sqrt(np.sum(volume * d * d))
    well_p, well_d = -2 * k_p / r_p, -3 * k_d / r_d
    free_p, free_d = -k_p**2 / 2, -k_d**2 / 2
    ov = np.sum(volume * p * d)
    h_pp = free_p + np.sum(volume * p * well_d * p)
    h_dd = free_d + np.sum(volume * d * well_p * d)
    h_pd = free_d * ov + np.sum(volume * p * well_p * d)
    h_dp = free_p * ov + np.sum(volume * p * well_d * d)
    assert abs(h_pd - h_dp) < 1e-9
    pair_beta = h_pd - ov * (h_pp + h_dd) / 2
    wells = np.sum(volume * p * (well_p + well_d) * d)
    shifts = (h_pp - free_p) + (h_dd - free_d)
    assert abs(pair_beta - (wells - ov * shifts) / 2) < 1e-9
    return ov, pair_beta, four_electron_numeric(h_pp, h_dd, h_pd, ov)


k_p, k_d = 2.0, 2.2
distances = (4.0, 5.0, 6.0)
pairs = [p_d_pair(R, k_p, k_d) for R in distances]
assert all(ov * b < 0 and change > 0 for ov, b, change in pairs)
assert pairs[0][2] > pairs[1][2] > pairs[2][2]

# Sizes of neglected effects, with rough parameters
dE_pi = 2 * four_electron_numeric(e_a, e_b, V / 2, s / 2)
kT = const.k * temperature / const.e
hole = 1 / (np.exp((fermi - E_up) / kT) + 1)
e_m, V_m, s_m = -3.5, -3.0, 0.15
H3 = np.array([[e_a, V, V_m], [V, e_b, 0.0], [V_m, 0.0, e_m]])
S3 = np.array([[1.0, s, s_m], [s, 1.0, 0.0], [s_m, 0.0, 1.0]])
three = eigh(H3, S3, eigvals_only=True)
assert three[1] < fermi < three[2]
dE_with_s = 2 * three[:2].sum() - 2 * (e_a + e_b)
image_nm = 0.2
image = -const.e / (16 * np.pi * const.epsilon_0 * image_nm * 1e-9)
to_kj = const.e * const.N_A / 1000

print(f"random cases diagonalised: {n_random}")
print(f"oxygen p level e_a = {e_a:.1f} eV")
print(f"metal d level e_b = {e_b:.1f} eV")
print(f"coupling V = {V:.1f} eV, overlap s = {s:.2f}")
print(f"mean level = {(e_a + e_b) / 2:.2f} eV")
print(f"half splitting = {gap / 2:.2f} eV")
print(f"beta = {beta:.3f} eV")
print(f"bonding level = {E_low:.4f} eV")
print(f"antibonding level = {E_up:.4f} eV")
print(f"bonding level goes down by {down:.4f} eV")
print(f"antibonding level goes up by {up:.4f} eV")
print(f"weak-coupling estimate, down = {down_weak:.4f} eV")
print(f"weak-coupling estimate, up = {up_weak:.4f} eV")
print(f"energy change, 2 electrons = {dE2:.4f} eV")
print(f"energy change, 3 electrons = {dE3:.4f} eV")
print(f"energy change, 4 electrons = {dE4:.4f} eV")
print(f"the same, 4 electrons = {dE4 * to_kj:.1f} kJ/mol")
print(f"crossover antibonding filling = {n_cross:.3f} electrons")
print(f"4 electrons, zero overlap: {abs(dE_no_overlap):.4f} eV")
print(f"counterexample V = {V_weak:.1f} eV: beta = {beta_weak:.3f} eV")
print(f"counterexample, 4 electrons: {dE_weak:.4f} eV")
print(f"energy zero moved by {shift:.0f} eV: {dE_shifted:.4f} eV")
print(f"splitting widened to {gap + 4:.1f} eV: {dE_wide:.4f} eV")
print(f"gross populations = {gross[0]:.4f}, {gross[1]:.4f} electrons")
print(f"overlap population = {overlap_population:.4f} electrons")
print(f"d chain: {n_d} orbitals, hopping size {d_hop:.1f} eV")
print(f"d chain, all filled: {dE_band:.4f} eV")
print(f"d chain, highest level = {band[-1]:.3f} eV")
print(f"p-d check: decay constants {k_p:.1f}, {k_d:.1f} per bohr")
for R, (ov, b, change) in zip(distances, pairs):
    print(f"R = {R:.1f} bohr: s = {ov:.4f}, beta = {b:.4f} hartree,"
          f" dE4 = {change:.5f} hartree")
print(f"two pi pairs (half V, half s) add {dE_pi:.4f} eV")
print(f"sigma and pi pairs together = {dE4 + dE_pi:.4f} eV")
print(f"Fermi level = {fermi:.1f} eV, temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"antibonding level below Fermi level by {fermi - E_up:.3f} eV")
print(f"thermal hole probability = {hole:.1e}")
print(f"empty metal s level = {e_m:.1f} eV")
print(f"its coupling = {V_m:.1f} eV, its overlap = {s_m:.2f}")
print(f"4 electrons with s level included = {dE_with_s:.4f} eV")
print(f"change due to s level = {dE_with_s - dE4:.4f} eV")
print(f"image energy, charge 1 e at {image_nm:.1f} nm = {image:.2f} eV")
print("all tests passed")
```

Running it gives:

```
random cases diagonalised: 2000
oxygen p level e_a = -11.0 eV
metal d level e_b = -8.0 eV
coupling V = -2.0 eV, overlap s = 0.10
mean level = -9.50 eV
half splitting = 1.50 eV
beta = -1.050 eV
bonding level = -11.2372 eV
antibonding level = -7.5507 eV
bonding level goes down by 0.2372 eV
antibonding level goes up by 0.4493 eV
weak-coupling estimate, down = 0.2700 eV
weak-coupling estimate, up = 0.4800 eV
energy change, 2 electrons = -0.4744 eV
energy change, 3 electrons = -0.0251 eV
energy change, 4 electrons = 0.4242 eV
the same, 4 electrons = 40.9 kJ/mol
crossover antibonding filling = 1.056 electrons
4 electrons, zero overlap: 0.0000 eV
counterexample V = -0.5 eV: beta = 0.450 eV
counterexample, 4 electrons: -0.1818 eV
energy zero moved by 10 eV: 0.4242 eV
splitting widened to 7.0 eV: 0.4242 eV
gross populations = 2.0000, 2.0000 electrons
overlap population = -0.0404 electrons
d chain: 8 orbitals, hopping size 0.5 eV
d chain, all filled: 0.4242 eV
d chain, highest level = -7.032 eV
p-d check: decay constants 2.0, 2.2 per bohr
R = 4.0 bohr: s = 0.1340, beta = -0.1673 hartree, dE4 = 0.09134 hartree
R = 5.0 bohr: s = 0.0523, beta = -0.0555 hartree, dE4 = 0.01165 hartree
R = 6.0 bohr: s = 0.0161, beta = -0.0150 hartree, dE4 = 0.00097 hartree
two pi pairs (half V, half s) add 0.2105 eV
sigma and pi pairs together = 0.6348 eV
Fermi level = -4.5 eV, temperature = 700 K
thermal energy kT = 0.0603 eV
antibonding level below Fermi level by 3.051 eV
thermal hole probability = 1.1e-22
empty metal s level = -3.5 eV
its coupling = -3.0 eV, its overlap = 0.15
4 electrons with s level included = -0.1187 eV
change due to s level = -0.5430 eV
image energy, charge 1 e at 0.2 nm = -1.80 eV
all tests passed
```
